**Student:** You have a memory oxide film and a noisy current. What's there to infer?

**Lecturer:** Take a model amorphous oxide with two metal sites, A and B, sharing one electron. The occupied ion is M⁴⁺, the empty one M⁵⁺. The current has two levels and shows which site is occupied. These mean dwell times are made up for this exercise and rounded as data are:

| Temperature (K) | Mean dwell on A, $t_A$ (ms) | Mean dwell on B, $t_B$ (ms) |
|---|---|---|
| 300 | 19.5 | 0.878 |
| 360 | 2.12 | 0.163 |

Each mean is over $N=$ 10000 completed dwells. Find the disorder energy $W_D=E_B-E_A$ between relaxed states, the hopping energy $W_H$ and the transfer integral $J$. Temperatures count as error-free, and the mode energy $\hbar\omega_0=$ 40 meV is an assumed parameter.

**Student:** Easy. An Arrhenius slope gives the barrier.

**Lecturer:** Which barrier? Let's derive the rate first. The premises are harmonic modes of unchanged frequency, separate modes for each site, thermal equilibrium before each hop, and second order in a constant $J$. One site's relaxation energy is $E_p$. A hop relaxes one site's distortion and builds the other's, so the reorganisation energy is $2E_p=4W_H$, with $W_H=E_p/2$. In quanta that is $S=4W_H/\hbar\omega_0$. The golden rule, with $n=1/(e^{\hbar\omega_0/kT}-1)$, gives

$$\gamma_{AB}=\frac{J^2}{\hbar^2}\int_{-\infty}^{\infty}\!dt\;e^{-iW_Dt/\hbar}\,e^{-S[(2n+1)-(n+1)e^{-i\omega_0t}-ne^{i\omega_0t}]}.$$

**Student:** For one frequency that integrand's magnitude repeats for ever.

**Lecturer:** Hence another premise: the modes form a narrow band around $\omega_0$, and their dephasing suppresses every peak after the central one. Now shift $t=s-i\hbar/2kT$ and set $x=\hbar\omega_0/4kT$. The last exponent becomes

$$-S\tanh x-K(1-\cos\omega_0s),\qquad K=\frac{S}{\sinh2x},$$

and the first factor supplies $e^{-W_D/2kT}$. For $K\gg1$ and $|W_D|/\hbar\omega_0\ll K$, replace $1-\cos\omega_0s$ by $\omega_0^2s^2/2$. With $h=W_H/\hbar\omega_0$ and $d=W_D/\hbar\omega_0$, the Gaussian integral gives

$$\gamma_{AB}=\frac{J^2}{\hbar^2\omega_0}\sqrt{\frac{\pi\sinh2x}{2h}}\;\exp\!\left[-\frac{W_D}{2kT}-4h\tanh x-\frac{d^2\sinh2x}{8h}\right].$$

**Student:** I know a simpler formula.

**Lecturer:** It's the limit $x\to0$:

$$\gamma_{AB}=\frac{J^2}{\hbar}\sqrt{\frac{\pi}{4W_HkT}}\;e^{-W/kT},\qquad W=W_H+\frac{W_D}{2}+\frac{W_D^2}{16W_H}.$$

At finite $x$, the term $W_H/kT$ is multiplied by $\tanh x/x$.

**Student:** At the lower temperature that factor is 0.953. I'd ignore it.

**Lecturer:** You're fitting a slope. Differentiating $4h\tanh x$ with respect to $1/kT$ gives $W_H/\cosh^2x$, and $1/\cosh^2x$ is 0.864 there. Keep the full formula.

**Student:** Fine. But three unknowns are tangled in four numbers.

**Lecturer:** Untangle them with a ratio and a product. Since $\gamma_{AB}=1/t_A$ and $\gamma_{BA}=1/t_B$, and reversing the hop changes the sign of $W_D$,

$$r=\ln\frac{t_A}{t_B}=\frac{W_D}{kT}=4xd.$$

The two temperatures give $W_D=$ 80.15 and 79.59 meV. Their difference has a standard error of 0.57 meV, so they agree within two standard errors. With equal errors in $r_1$ and $r_2$, least squares gives

$$d=\frac{x_1r_1+x_2r_2}{4(x_1^2+x_2^2)},\qquad W_D=79.92\ \text{meV}.$$

**Student:** And the product?

**Lecturer:** The geometric mean $G=1/\sqrt{t_At_B}$ loses the term $W_D/2kT$. Write $s_i=\sinh2x_i$, $a=\tanh x_1-\tanh x_2$ and $b=s_1-s_2$, with 1 the lower temperature. Then

$$L\equiv\ln\frac{G_2}{G_1}+\frac12\ln\frac{s_1}{s_2}=4ah+\frac{bd^2}{8h}.$$

This is quadratic in $h$:

$$h=\frac{L\pm D}{8a},\qquad D=\sqrt{L^2-2abd^2}.$$

**Student:** Two roots! So the data don't determine $W_H$.

**Lecturer:** Test them against $K\gg1$. At the lower temperature the minus sign gives $K=$ 0.19, which contradicts the derivation. The plus sign gives $K=$ 42. There the numerical integral over the central period is 1.002 times its Gaussian value. So

$$W_H=359.4\ \text{meV},\qquad E_p=2W_H=718.9\ \text{meV}.$$

**Student:** And my simpler formula?

**Lecturer:** Applied to the same readings, with the same $W_D$ and the larger root, it gives 315.6 meV. Now recover $J$ from $G_1$:

$$J^2=\hbar^2\omega_0G_1\sqrt{\frac{2h}{\pi s_1}}\;\exp\!\left[4h\tanh x_1+\frac{d^2s_1}{8h}\right],$$

so $|J|=$ 0.0991 meV. The rates contain $J^2$, so its sign stays undetermined.

**Student:** You assumed second order in $J$. Isn't that circular?

**Lecturer:** It's a premise we can check. In the classical limit, the prefactor divided by $\omega_0/2\pi$ is twice the flux-averaged Landau–Zener probability per crossing. With our values at the lower temperature it is 1.4 × 10⁻⁵, far below 1.

**Student:** Now the errors. One percent in, one percent out?

**Lecturer:** Let's see. Independent exponential dwells give each mean a relative standard error $1/\sqrt N$, here 1.00 percent. Rounding shifts a reading by at most 0.31 percent, so I'll propagate the counting errors to first order.

At each temperature, $\ln G=-(\ln t_A+\ln t_B)/2$ has variance $1/2N$, while $r$ has variance $2/N$. Their covariance cancels because both dwell times have the same relative variance. Hence

$$\sigma_L=\frac1{\sqrt N},\qquad \sigma_d=\frac{\sqrt{2/N}}{4\sqrt{x_1^2+x_2^2}}.$$

Differentiating the quadratic gives $D\,\delta h=h\,\delta L-(bd/4)\,\delta d$, so

$$\sigma_h=\frac1D\sqrt{h^2\sigma_L^2+\left(\frac{bd}{4}\right)^2\sigma_d^2}.$$

**Student:** For $J$ I'd add the errors of $h$ and $G_1$ in quadrature.

**Lecturer:** You can't: $h$ already contains $G_1$. Define

$$P=\frac1{2h}+4\tanh x_1-\frac{d^2s_1}{8h^2},\qquad q=\frac{Ph}{D},\qquad Q=\frac{ds_1}{4h}-\frac{Pbd}{4D}.$$

Taking the logarithm of the formula for $J^2$ and inserting $\delta h$,

$$2\,\delta\ln|J|=(1-q)\,\delta\ln G_1+q\,\delta\ln G_2+Q\,\delta d.$$

These three errors are uncorrelated, so

$$\sigma_{\ln|J|}=\frac12\sqrt{\frac{(1-q)^2+q^2}{2N}+Q^2\sigma_d^2}.$$

The answers with their counting errors are:

| Parameter | Value (meV) | Standard error (meV) |
|---|---|---|
| $W_D$ | 79.92 | 0.28 |
| $W_H$ | 359.4 | 1.8 |
| $\lvert J\rvert$ | 0.0991 | 0.0031 |

**Student:** So $J$ is uncertain by 3.1 percent, more than twice the error of a reading.

**Lecturer:** Because $q=$ 6.72. Finding $J$ means extrapolating through an exponential, and that magnifies the errors in both values of $G$.

**Student:** At least $W_H$ is safe.

**Lecturer:** Against counting errors. Your simpler formula missed it by more than ten of them. The assumed mode energy matters too. With the readings fixed, differentiating our result gives $\partial W_H/\partial(\hbar\omega_0)=$ 2.29. An error of 1 meV in $\hbar\omega_0$ therefore moves $W_H$ by more than its counting error. $W_D$ doesn't move, since the ratio of dwell times contains no $\omega_0$.